# Charge neutrality from complex bands and near-valence pinning in a two-orbital model with chosen band edges: a program that tests the result

```python
"""Charge-neutrality level (CNL) from complex bands.

Result under test: in a gap of a 1D crystal with k = pi/a + i q(E), the
cell-averaged propagator over R cells is G_R = (-1)^R a q'(E) exp(-R q a).
A weak structureless metal contact (self-energy -i Gamma/2 on one cell) adds
-Gamma G_0 / (2 pi) electrons per spin, so neutrality is the branch point q' = 0.
For many parallel wavevectors the contributions of two-orbital channels are
summed; with all bands of a 3D crystal kept, the sum for R = 0 diverges.

Cosine crystal: z = pi x/a, energies in E0 = hbar^2 pi^2/(2 m a^2),
H = -d^2/dz^2 + 2 v cos(2z), v = V/E0; s = q a.
Channel model: two orbitals per cell, band edges top and bottom,
hoppings t1 (inside the cell) and t2 (between cells), t1 + t2 = WIDTH, in eV.
"""
import numpy as np
from scipy.constants import e as charge, epsilon_0, pi
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import polygamma

# ---------- cosine crystal: transfer matrix and plane waves ----------
CUT = 20


def half_trace(energy, v):
    """Half trace f of the one-period transfer matrix and df/dE."""
    def rhs(z, y):
        w = 2 * v * np.cos(2 * z) - energy
        return [y[1], w * y[0], y[3], w * y[2],
                y[5], w * y[4] - y[0], y[7], w * y[6] - y[2]]
    start = [1, 0, 0, 1, 0, 0, 0, 0]
    y = solve_ivp(rhs, (0, pi), start, method="DOP853",
                  rtol=1e-11, atol=1e-13).y[:, -1]
    return (y[0] + y[3]) / 2, (y[4] + y[7]) / 2


def bands(theta, v):
    n = np.arange(-CUT, CUT + 1)
    h = np.diag((theta / pi + 2 * n) ** 2)
    h = h + v * (np.eye(len(n), k=1) + np.eye(len(n), k=-1))
    return np.linalg.eigvalsh(h)


def branch_point(v):
    low, high = bands(pi, v)[:2]
    margin = 1e-4 * (high - low)
    level = brentq(lambda x: half_trace(x, v)[1], low + margin, high - margin)
    return low, high, level, np.arccosh(-half_trace(level, v)[0])


v_demo = 0.5
edge_v, edge_c, e_branch, s_branch = branch_point(v_demo)
midgap = (edge_v + edge_c) / 2

thetas = (np.arange(240) + 0.5) * 2 * pi / 240 - pi
all_bands = np.array([bands(t, v_demo) for t in thetas])
# Plane waves beyond the cutoff, treated as free and far above the gap.
x_frac = thetas / (2 * pi)
free_tail = -(polygamma(1, CUT + 1 + x_frac)
              + polygamma(1, CUT + 1 - x_frac)) / 4


def band_sum(energy, cells):
    """Valence and conduction parts of G_R from explicit energy bands."""
    phase = np.cos(cells * thetas)
    terms = 1 / (energy - all_bands)
    val = np.mean(phase * terms[:, 0])
    cond = np.mean(phase * (terms[:, 1:].sum(axis=1) + free_tail))
    return val, cond


def slope_s(energy):
    f, df = half_trace(energy, v_demo)
    s = np.arccosh(-f)
    return s, -df / np.sinh(s)


for fraction in (0.25, 0.5, 0.75):
    energy = edge_v + fraction * (edge_c - edge_v)
    s, ds = slope_s(energy)
    for cells in (0, 1, 2, 3):
        predicted = (-1) ** cells * ds * np.exp(-cells * s)
        # tolerance: finite plane-wave cutoff
        assert abs(sum(band_sum(energy, cells)) - predicted) < 1e-4
for cells in (0, 1, 2, 3):
    assert abs(sum(band_sum(e_branch, cells))) < 1e-4
val_part, cond_part = band_sum(e_branch, 0)

# ---------- charge of a ring of the same crystal touched by a metal ----------
ring_cells, j_max, gamma_ring = 16, 128, 0.01
j = np.arange(-j_max, j_max + 1)
wave = 2 * j / ring_cells
h_ring = np.diag(wave ** 2) + v_demo * (
    np.eye(len(j), k=ring_cells) + np.eye(len(j), k=-ring_cells))
touched = np.sinc((wave[:, None] - wave[None, :]) / 2) / ring_cells
poles = np.linalg.eigvals(h_ring - 0.5j * gamma_ring * touched)
wave_limit = (2 * j_max + 1) / ring_cells


def count(energy, z):
    return np.sum(0.5 + np.arctan2(energy - z.real, -z.imag) / pi)


def ring_charge(energy):
    """Added electrons per spin divided by Gamma, with free high-wave tail."""
    added = count(energy, poles) - ring_cells
    return added / gamma_ring + 1 / (2 * pi * wave_limit)


e_neutral = brentq(ring_charge, edge_v + 0.1, edge_c - 0.1)
assert abs(e_neutral - e_branch) < 2e-3
assert abs(midgap - e_branch) > 0.03
assert abs(ring_charge(midgap) + slope_s(midgap)[1] / (2 * pi)) < 5e-4

# ---------- two-wave formulas for a weak potential ----------
for v, tol in ((0.1, 0.02), (0.2, 0.05)):
    lo, hi, level, s_b = branch_point(v)
    assert abs(((lo + hi) / 2 - level) / (v ** 2 / 4) - 1) < tol
    assert abs(s_b / (pi * v / 2) - 1) < tol
e0_small, gap_small = 10.0, 0.7
lo, hi, level, _ = branch_point(gap_small / (2 * e0_small))
shift_small = ((lo + hi) / 2 - level) * e0_small
shift_formula = gap_small ** 2 / (16 * e0_small)
assert abs(shift_small / shift_formula - 1) < 0.02

# ---------- two-orbital channels ----------
WIDTH = 4.0


def hoppings(top, bottom):
    half = (bottom - top) / 2
    return (WIDTH + half) / 2, (WIDTH - half) / 2


def cell_block(energy, top, bottom):
    """Diagonal and off-diagonal entries of the cell propagator, and s."""
    t1, t2 = hoppings(top, bottom)
    eps = energy - (top + bottom) / 2
    s = np.arccosh((t1 ** 2 + t2 ** 2 - eps ** 2) / (2 * t1 * t2))
    diag = -eps / (2 * t1 * t2 * np.sinh(s))
    off = (-t1 / np.sinh(s) - t2 * (1 - 1 / np.tanh(s))) / (2 * t1 * t2)
    return diag, off, s


def added_charge(energy, top, bottom, gamma):
    diag, off, _ = cell_block(energy, top, bottom)
    return -(np.arctan(gamma * (diag + off) / 2)
             + np.arctan(gamma * (diag - off) / 2)) / pi


def chain_charge(energy, top, bottom, gamma, cells=80):
    """Same charge by diagonalizing a ring with an absorbing cell."""
    t1, t2 = hoppings(top, bottom)
    h = np.zeros((2 * cells, 2 * cells), complex)
    np.fill_diagonal(h, (top + bottom) / 2)
    for c in range(cells):
        a, b, nxt = 2 * c, 2 * c + 1, (2 * c + 2) % (2 * cells)
        h[a, b] = h[b, a] = t1
        h[b, nxt] = h[nxt, b] = t2
    h[0, 0] -= 0.5j * gamma
    h[1, 1] -= 0.5j * gamma
    return count(energy, np.linalg.eigvals(h)) - cells


for top, bottom in ((-0.325, 0.775), (-0.65, 0.75), (-1.3, 0.7)):
    for gamma in (0.01, 3.0):
        direct = chain_charge(0.1, top, bottom, gamma)
        assert abs(direct - added_charge(0.1, top, bottom, gamma)) < 1e-6
    weak = -0.01 * 2 * cell_block(0.1, top, bottom)[0] / (2 * pi)
    assert abs(chain_charge(0.1, top, bottom, 0.01) - weak) < 1e-6
    centre = (top + bottom) / 2
    assert abs(chain_charge(centre, top, bottom, 3.0)) < 1e-6

# ---------- sum over the square zone of parallel wavevectors ----------
DIRECT_GAP, COND_DROP, VAL_DROP = 0.8, 0.1, 1.3


def zone(val_drop, valley_depth=0.0, points=200):
    k = (np.arange(points) + 0.5) * pi / points
    kx, ky = np.meshgrid(k, k)
    g = (2 - np.cos(kx) - np.cos(ky)) / 4
    bump = np.exp(-((pi - kx) ** 2 + (pi - ky) ** 2) / (2 * 0.3 ** 2))
    bottom = DIRECT_GAP - COND_DROP * g - valley_depth * bump
    return -val_drop * g, bottom, bump.mean()


def weak_level(edges, cells=0):
    top, bottom = edges[:2]

    def total(energy):
        diag, _, s = cell_block(energy, top, bottom)
        return np.mean(2 * diag * np.exp(-cells * s))
    return brentq(total, 1e-3, bottom.min() - 1e-3)


base = zone(VAL_DROP)
gap = DIRECT_GAP - COND_DROP
cnl = weak_level(base)
assert abs(cnl - weak_level(zone(VAL_DROP, points=400))) < 2e-3
drops = (0.3, 0.7, 1.3)
levels = [weak_level(zone(d)) for d in drops]
assert levels[0] > levels[1] > levels[2]
assert cnl < gap / 4
valley = zone(VAL_DROP, 0.2)
cnl_valley = weak_level(valley)
gap_valley = valley[1].min()
assert gap - gap_valley > 0.19 and abs(cnl_valley - cnl) < 0.02
far_levels = [weak_level(base, r) for r in (1, 2)]
mean_mid = np.mean((base[0] + base[1]) / 2)

# ---------- interface charge and pinning ----------
GAMMA, AREA, DISTANCE = 1.0, 16.0, 2.0      # eV, angstrom^2, angstrom
e_squared = charge / (4 * pi * epsilon_0) * 1e10    # eV angstrom


def sheet_density(energy):
    """Added electrons per angstrom^2, both spins."""
    return 2 * np.mean(added_charge(energy, base[0], base[1], GAMMA)) / AREA


cnl_contact = brentq(sheet_density, 1e-3, gap - 1e-3)
step = 1e-3
density = (sheet_density(cnl_contact + step)
           - sheet_density(cnl_contact - step)) / (2 * step)
pin_s = 1 / (1 + 4 * pi * e_squared * density * DISTANCE)
bare = (0.3, 0.5, 0.7, 0.9)
barriers = []
for phi0 in bare:
    linear = pin_s * phi0 + (1 - pin_s) * (gap - cnl_contact)
    full = brentq(lambda p: p - phi0 - 4 * pi * e_squared * DISTANCE
                  * sheet_density(gap - p), 1e-3, gap - 1e-3)
    # tolerance: curvature of the interface charge away from neutrality
    assert abs(linear - full) < 0.02
    barriers.append((phi0, linear, full))

# ---------- output ----------
print("COSINE CRYSTAL, energies in E0")
print(f"V = {v_demo:.2f} E0")
print(f"valence edge = {edge_v:.5f} E0, conduction edge = {edge_c:.5f} E0")
print(f"midgap = {midgap:.5f} E0, branch point = {e_branch:.5f} E0")
print(f"neutral energy of touched ring = {e_neutral:.5f} E0")
print(f"midgap minus branch point = {midgap - e_branch:.5f} E0")
print(f"two-wave value V^2/(4 E0) = {v_demo**2 / 4:.5f} E0")
print(f"q a at branch point = {s_branch:.4f} (dimensionless)")
print(f"valence part of G_0 there = {val_part:.5f} 1/E0")
print(f"conduction part of G_0 there = {cond_part:.5f} 1/E0")
print("SMALL-GAP SINGLE BAND")
print(f"E0 = {e0_small:.1f} eV, gap = {gap_small:.2f} eV")
print(f"shift below midgap, full crystal = {1000 * shift_small:.3f} meV")
print(f"shift below midgap, two-wave = {1000 * shift_formula:.3f} meV")
print("CHANNEL MODEL, energies from the valence maximum")
print(f"t1 + t2 = {WIDTH:.1f} eV, direct gap = {DIRECT_GAP:.2f} eV")
print(f"valence drop = {VAL_DROP:.2f} eV, conduction drop = {COND_DROP:.2f} eV")
print(f"indirect gap = {gap:.2f} eV, its middle = {gap / 2:.3f} eV")
print(f"zone-centre channel midpoint = {DIRECT_GAP / 2:.3f} eV")
print(f"zone average of channel midpoints = {mean_mid:.3f} eV")
print(f"CNL, weak contact (R = 0) = {cnl:.4f} eV")
for r, value in zip((1, 2), far_levels):
    print(f"zero of summed G_R, R = {r}: {value:.4f} eV")
for d, value in zip(drops, levels):
    print(f"CNL for valence drop {d:.1f} eV = {value:.4f} eV")
print(f"narrow valley: depth = 0.20 eV, zone weight = {100 * valley[2]:.2f} %")
print(f"gap with valley = {gap_valley:.3f} eV, CNL = {cnl_valley:.4f} eV")
print("PINNING")
print(f"Gamma = {GAMMA:.1f} eV, cell area = {AREA:.1f} angstrom^2")
print(f"dipole distance d = {DISTANCE:.1f} angstrom")
print(f"e^2 = {e_squared:.4f} eV angstrom")
print(f"CNL at this Gamma = {cnl_contact:.4f} eV")
print(f"D = {density * 1e16:.3e} 1/(eV cm^2)")
print(f"pinning factor S = {pin_s:.4f} (dimensionless)")
print(f"neutral electron barrier = {gap - cnl_contact:.4f} eV")
for phi0, linear, full in barriers:
    print(f"phi0 = {phi0:.1f} eV: linear {linear:.4f} eV, full {full:.4f} eV")
print("done: every assertion held")
```

Printed output:

```
COSINE CRYSTAL, energies in E0
V = 0.50 E0
valence edge = 0.47065 E0, conduction edge = 1.46677 E0
midgap = 0.96871 E0, branch point = 0.90808 E0
neutral energy of touched ring = 0.90810 E0
midgap minus branch point = 0.06063 E0
two-wave value V^2/(4 E0) = 0.06250 E0
q a at branch point = 0.7766 (dimensionless)
valence part of G_0 there = 1.39587 1/E0
conduction part of G_0 there = -1.39586 1/E0
SMALL-GAP SINGLE BAND
E0 = 10.0 eV, gap = 0.70 eV
shift below midgap, full crystal = 3.062 meV
shift below midgap, two-wave = 3.062 meV
CHANNEL MODEL, energies from the valence maximum
t1 + t2 = 4.0 eV, direct gap = 0.80 eV
valence drop = 1.30 eV, conduction drop = 0.10 eV
indirect gap = 0.70 eV, its middle = 0.350 eV
zone-centre channel midpoint = 0.400 eV
zone average of channel midpoints = 0.050 eV
CNL, weak contact (R = 0) = 0.0977 eV
zero of summed G_R, R = 1: 0.1110 eV
zero of summed G_R, R = 2: 0.1236 eV
CNL for valence drop 0.3 eV = 0.3029 eV
CNL for valence drop 0.7 eV = 0.2150 eV
CNL for valence drop 1.3 eV = 0.0977 eV
narrow valley: depth = 0.20 eV, zone weight = 1.43 %
gap with valley = 0.500 eV, CNL = 0.0961 eV
PINNING
Gamma = 1.0 eV, cell area = 16.0 angstrom^2
dipole distance d = 2.0 angstrom
e^2 = 14.3996 eV angstrom
CNL at this Gamma = 0.0966 eV
D = 1.705e+14 1/(eV cm^2)
pinning factor S = 0.1395 (dimensionless)
neutral electron barrier = 0.6034 eV
phi0 = 0.3 eV: linear 0.5611 eV, full 0.5601 eV
phi0 = 0.5 eV: linear 0.5890 eV, full 0.5888 eV
phi0 = 0.7 eV: linear 0.6169 eV, full 0.6167 eV
phi0 = 0.9 eV: linear 0.6447 eV, full 0.6433 eV
done: every assertion held
```
